# Convergence of the energy Taylor series for the muffin-tin slope matrix: verification in Python

```python
"""Taylor radius of the EMTO slope matrix S = D{j} - a M^-1 (bcc, spd, a = 0.7 w).
Lengths in w, z = (kappa w)^2. Tested: Ewald M vs plane-wave definition; a dS/dz =
norm; analyticity up to the hard-sphere continuum; positive coefficients; ratio limit;
pole law and bound of the remainder; optimal one- and two-centre ratios."""
import numpy as np
from math import factorial as fac, pi
from itertools import product
from scipy.special import lpmv, spherical_jn, erfc
from scipy.integrate import simpson, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc

BOHR = pc['Bohr radius'][0]*1e10; EV = pc['Hartree energy in eV'][0]
a = 0.7; c = (8*pi/3)**(1/3); Om = 4*pi/3; g = 2*pi/c; T = 1/8.0
LM = [(l, m) for l in range(5) for m in range(-l, l+1)]
ls = np.array([l for l, m in LM]); l9 = ls[:9]

def harm(v, n):
    """lengths and the first n real spherical harmonics"""
    r = np.linalg.norm(v, axis=1); ct = np.clip(v[:, 2]/np.where(r > 0, r, 1), -1, 1)
    ph = np.arctan2(v[:, 1], v[:, 0]); out = []
    for l, m in LM[:n]:
        p = np.sqrt((2*l+1)/(4*pi)*fac(l-abs(m))/fac(l+abs(m)))*lpmv(abs(m), l, ct)
        out.append(p if m == 0 else np.sqrt(2)*p*(np.cos(m*ph) if m > 0 else np.sin(-m*ph)))
    return r, np.array(out).T

def cube(n):
    i = np.arange(-n, n+1)
    return np.array(np.meshgrid(i, i, i)).reshape(3, -1).T

def recip(n):
    h = cube(n)
    return h[h.sum(1) % 2 == 0]

# Gaunt numbers by exact angular quadrature, sorted by the power of z
x, wx = np.polynomial.legendre.leggauss(10); ph = 2*pi*np.arange(20)/20
pts = np.array([[np.sqrt(1-u*u)*np.cos(p), np.sqrt(1-u*u)*np.sin(p), u] for u in x for p in ph])
Yq = harm(pts, 25)[1]
C = np.einsum('p,pa,pb,pc->abc', np.repeat(wx, 20)*2*pi/20, Yq[:, :9], Yq[:, :9], Yq)
GA = np.zeros((3, 9, 9, 25))
for i, j, k in product(range(9), range(9), range(25)):
    if abs(C[i, j, k]) > 1e-12:
        GA[(ls[i]+ls[j]-ls[k])//2, i, j, k] = 4*pi*(-1.0)**((ls[i]-ls[j]-ls[k])//2)*C[i, j, k]
# power series of the entire functions J_l, N_l in u = -z a^2/2
cJ = np.zeros((40, 3)); cN = np.zeros((40, 3))
for l in range(3):
    cJ[0, l] = a**l/[1, 3, 15][l]; cN[0, l] = [1, 1, 3][l]/a**(l+1)
    for n in range(1, 40):
        cJ[n, l] = cJ[n-1, l]/(n*(2*l+2*n+1)); cN[n, l] = cN[n-1, l]/(n*(2*n-1-2*l))
cD = cJ*(np.arange(3)[None, :]+2*np.arange(40)[:, None])
c3 = np.array([1/(float(fac(n))*(n-0.5)) for n in range(60)])/(4*pi*np.sqrt(T))
def radial(z):
    U = np.vander(-z*a*a/2, 40, increasing=True)
    return (U@cJ)[:, l9], (U@cN)[:, l9], (U@cD)[:, l9]
h = cube(6); h = h[(h[:, 0] % 2 == h[:, 1] % 2) & (h[:, 1] % 2 == h[:, 2] % 2)]
Rv = h*c/2; rn = np.linalg.norm(Rv, axis=1); Rv = Rv[(rn > 0) & (rn < 5.3)]
Rr, RY = harm(Rv, 25); RY = RY*Rr[:, None]**ls
t, wt = np.polynomial.legendre.leggauss(60); t = T*(t+1)/2; wt = wt*T/2
ker = (wt*(4*pi*t)**-1.5)[:, None]*np.exp(-Rr[None, :]**2/(4*t[:, None]))
Gs = g*recip(8)

class Kpt:
    """Ewald evaluation of M and S at one Bloch vector"""
    def __init__(s, k):
        q = k+Gs; q = q[(q**2).sum(1) < 380]; r, Y = harm(q, 25); s.q2 = r*r
        s.P = 4*pi/Om*(1j**ls)*Y*r[:, None]**ls
        s.A = 4*pi*(ker@(np.exp(1j*Rv@k)[:, None]*RY))*(2*t[:, None])**(-ls.astype(float))
    def M(s, z):
        z = np.atleast_1d(z).astype(complex); e = s.q2[None, :]-z[:, None]
        d = (np.exp(-e*T)/e)@s.P+np.exp(np.outer(z, t))@s.A
        d[:, 0] += np.vander(z*T, 60, increasing=True)@c3
        B = sum(z[:, None, None]**p*(d@GA[p].reshape(81, 25).T).reshape(-1, 9, 9) for p in range(3))
        J, N, D = radial(z)
        return a*a*(J[:, :, None]*B*J[:, None, :]+(J*N)[:, :, None]*np.eye(9))
    def S(s, z):
        z = np.atleast_1d(z).astype(complex); J, N, D = radial(z)
        return (D/J)[:, :, None]*np.eye(9)-a*np.linalg.inv(s.M(z))
    def lowest(s):
        lo, hi = -1.0137, 20.5          # inertia count and bisection
        for _ in range(36):
            m = (lo+hi)/2
            if (s.q2 < m).sum()-(np.linalg.eigvalsh(s.M(m)[0]) < 0).sum() > 0: hi = m
            else: lo = m
        return (lo+hi)/2

# independent road: plane-wave definition, smooth cutoff plus continuum tail
qg = np.linspace(8, 1e4, 200001)
tail = [qg**2*spherical_jn(l, qg*a)**2*(1-0.5*erfc((qg-62)/15)) for l in range(3)]
Gbig = g*recip(42)
def planewave(k):
    q = k+Gbig; q = q[(q**2).sum(1) < 125**2]; r, Y = harm(q, 9)
    F = (1j**l9)*Y*np.array([spherical_jn(l, r*a) for l in range(3)]).T[:, l9]
    chi = 0.5*erfc((r-62)/15)
    def M(z):
        tl = np.array([simpson(f/(qg**2-z), x=qg)+1/(2*a*a*qg[-1]) for f in tail])
        return a*a*((4*pi)**2/Om*(F.T*(chi/(r*r-z)))@F.conj()+np.diag(2/pi*tl[l9]))
    return r*r, F, M
kg = g*np.array([0.31, 0.17, 0.07]); Kg = Kpt(kg); q2, F, Mpw = planewave(kg)
dev = max(abs(Mpw(z)-Kg.M(z)[0]).max() for z in (3.0, -30.0, 14.0))
assert dev < 1e-5
print(f"max |M_Ewald - M_planewave| = {dev:.1e} (w)")
z0, hh = 3.0, 1e-3; Minv = np.linalg.inv(Mpw(z0))
for L in (0, 2, 6):
    l = ls[L]; kap = np.sqrt(z0)
    full = (abs(4*pi*a*a*F.conj()@Minv[:, L])**2/(q2-z0)**2).sum()/Om
    inner = quad(lambda r: (r*spherical_jn(l, kap*r)/spherical_jn(l, kap*a))**2, 0, a)[0]
    slope = a*(Kg.S(z0+hh)-Kg.S(z0-hh))[0, L, L].real/(2*hh)
    assert abs(slope/(full-inner)-1) < 1e-4
    print(f"l={l}, z=3: a dS/dz = {slope:.5f}, norm = {full-inner:.5f} (w^3)")

# Brillouin-zone mesh reduced by cubic symmetry, bottom of the continuum
nk = 12; cells = {}; G3 = recip(3)*nk
for i, j, k in product(range(nk), repeat=3):
    v = np.array([j+k, i+k, i+j])-G3
    key = tuple(sorted(int(u) for u in abs(v[(v**2).sum(1).argmin()])))
    cells[key] = cells.get(key, 0)+1
KP = {key: Kpt(g*np.array(key)/nk) for key in cells}
E1 = {key: K.lowest() for key, K in KP.items()}
kmin = min(E1, key=E1.get); E = E1[kmin]; Gam = KP[(0, 0, 0)]; EG = E1[(0, 0, 0)]
assert E < (pi/a)**2-1
MG = planewave(np.zeros(3))[2]; Epw = brentq(lambda z: MG(z)[0, 0].real, 5, 19, xtol=1e-9)
assert abs(Epw-EG) < 1e-3
near = min(Kpt(g*(np.array(kmin)/nk+0.03*np.array(d))).lowest()-E
           for d in ((0, 0, 1), (0, 1, 1), (1, 1, 1)))
alat = 5.87; w = alat*(3/(64*pi))**(1/3)/BOHR; ha = 1/(2*w*w)
def show(name, z): print(f"{name}: z = {z:.4f}, {z*ha:.4f} Ha, {z*ha*EV:.2f} eV")
print(f"alat = {alat} A, w = {w:.4f} bohr = {w*BOHR:.4f} A, a = {a*w:.4f} bohr = {a*w*BOHR:.4f} A")
print(f"unit of z = {ha:.5f} Ha; irreducible k points = {len(cells)}")
show(f"E_HS (k = {kmin}/12 in 2pi/c)", E); show("E1(Gamma) Ewald", EG)
show("E1(Gamma) plane waves", Epw); show("lowest level at N", E1[(0, 6, 6)])
show("interior level (pi/a)^2, no pole", (pi/a)**2)
print(f"smallest rise of E1 next to the minimum: dz = {near:.4f}")
zs = brentq(lambda z: radial(np.array([z]))[1][0, 0], 1, 10)
assert abs(zs-(pi/(2*a))**2) < 1e-9
show("one sphere, s-channel standing-wave pole", zs)

def quant(z):
    """columns: S_ss(Gamma), on-site s, p, d (block traces per orbital)"""
    on = 0
    for key, K in KP.items():
        d = np.einsum('zii->zi', K.S(z))
        on = on+cells[key]/nk**3*np.array([d[:, 0], d[:, 1:4].mean(1), d[:, 4:].mean(1)]).T
    return np.c_[Gam.S(z)[:, 0, 0], on]
NF = 64
def cauchy(f, om):
    """scaled coefficients b_m = c_m r^m from a circle of radius 0.8 (E_HS - om)"""
    r = 0.8*(E-om); m = np.arange(NF)
    b = np.fft.fft(f(om+r*np.exp(2j*pi*(m+0.5)/NF)), axis=0)/NF
    return r, (b.T*np.exp(-1j*pi*m/NF)).T
r0, bS = cauchy(Kg.S, 0.0); bM = cauchy(Kg.M, 0.0)[1]
assert abs(bS[-1]).max() < 1e-5*abs(bS).max() and abs(bM[-1]).max() > 1e-3
print(f"index -1 Cauchy coefficient: S {abs(bS[-1]).max():.1e}, M {abs(bM[-1]).max():.1e}")
for m in range(1, 13):
    assert np.linalg.eigvalsh((bS[m]+bS[m].conj().T)/2).min() > -1e-8

A, B, Bv = -2.5/ha, 0.4/ha, 0.4/ha
mid = (A+B)/2; split = E-np.sqrt((E-A)*(E-B)); w1, w2 = (A+split)/2, (split+B)/2
CO = {om: cauchy(quant, om) for om in (0.0, mid, w1, w2)}
def taylor(om, z, N):
    r, b = CO[om]
    return np.vander((z-om)/r, N+1, increasing=True)@b[:N+1].real
b0 = CO[0.0][1].real; ratio = r0*b0[1:31]/b0[2:32]
assert abs(ratio[19, 0]/EG-1) < 1e-4
assert (np.diff(ratio[:, 1:], axis=0) < 0).all() and (ratio[:, 1:] > E).all()
assert ratio[29, 1] < 1.15*E
print("c_m/c_m+1 Gamma ss, m=2,6,20: %.4f %.4f %.4f (z)" % tuple(ratio[[1, 5, 19], 0]))
print("c_m/c_m+1 on-site s, m=2,6,20,30: %.3f %.3f %.3f %.3f (z)" % tuple(ratio[[1, 5, 19, 29], 1]))
res = a*2e-4/(Gam.M(EG+1e-4)-Gam.M(EG-1e-4))[0, 0, 0].real
zz = np.sort(np.r_[np.linspace(A, B, 25), split]); ex = quant(zz).real
rem = ex[0, 0]-taylor(0.0, zz[:1], 12)[0, 0]; law = res*(A/EG)**13/(EG-A)
assert abs(rem/law-1) < 1e-3
print(f"residue w1 = {res:.4f} (z); R_12 at A: direct {rem:.1f}, pole law {law:.1f}")
for om in CO:
    bound = (abs(zz-om)/(E-om))[:, None]**6*abs(ex-CO[om][1][0].real)
    assert (abs(ex-taylor(om, zz, 6)) <= bound*(1+1e-4)+1e-5).all()

def best(lo, hi):
    return minimize_scalar(lambda o: max(hi-o, o-lo)/(E-o), bounds=(lo, hi),
                           method='bounded', options={'xatol': 1e-9}).fun
rho = [np.tanh(np.log(1+(B-A)/(E-B))/(2*m)) for m in (1, 2, 3)]
o2 = minimize_scalar(lambda s: max(best(A, s), best(s, B)), bounds=(A+1, B-1),
                     method='bounded', options={'xatol': 1e-8})
assert abs(best(A, B)-rho[0]) < 1e-5 and abs(o2.fun-rho[1]) < 1e-5 and abs(o2.x-split) < 1e-3
for nm, z in (("A", A), ("B", B), ("W", B-A), ("d", E-B), ("lower limit of centre 0", -E),
              ("midpoint", mid), ("split", split), ("centre 1", w1), ("centre 2", w2)):
    show(nm, z)
print(f"rho centre 0 at A = {-A/E:.4f}; rho_1,2,3 = {rho[0]:.4f} {rho[1]:.4f} {rho[2]:.4f}")
print("exact S at A (Gam ss, s, p, d): %.4f %.4f %.4f %.4f" % tuple(ex[0]))
print("exact S at B (Gam ss, s, p, d): %.4f %.4f %.4f %.4f" % tuple(ex[-1]))
schemes = {"centre 0": lambda N: taylor(0.0, zz, N), "midpoint": lambda N: taylor(mid, zz, N),
           "two centres": lambda N: np.where((zz <= split)[:, None],
                                             taylor(w1, zz, N), taylor(w2, zz, N))}
need = {}
for nm, f in schemes.items():
    print(f"{nm}, N=6 max error (Gam ss, s, p, d): " + " ".join(f"{u:.2e}" for u in abs(f(6)-ex).max(0)))
    need[nm] = next((N for N in range(1, 46) if abs(f(N)-ex).max() < 1e-3), None)
    print(f"{nm}: order for error < 1e-3: {need[nm]}")
assert need["centre 0"] is None and need["two centres"] < need["midpoint"]
zv = np.linspace(-Bv, Bv, 8); ev = abs(quant(zv).real-taylor(0.0, zv, 6)).max(0)
print(f"valence window +-0.4 Ha: rho = {Bv/E:.4f}")
print("valence N=6 max error (Gam ss, s, p, d): " + " ".join(f"{u:.2e}" for u in ev))
arc = mid+(B-A)/2*np.exp(1j*np.linspace(0, pi, 2001))
worst = np.minimum(abs(arc-w1)/(E-w1), abs(arc-w2)/(E-w2)).max()
print(f"one semicircle: worst ratio, two centres {worst:.4f}, midpoint {rho[0]:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
max |M_Ewald - M_planewave| = 1.4e-08 (w)
l=0, z=3: a dS/dz = 0.19689, norm = 0.19689 (w^3)
l=1, z=3: a dS/dz = 0.06887, norm = 0.06886 (w^3)
l=2, z=3: a dS/dz = 0.09500, norm = 0.09500 (w^3)
alat = 5.87 A, w = 2.7309 bohr = 1.4451 A, a = 1.9116 bohr = 1.0116 A
unit of z = 0.06705 Ha; irreducible k points = 72
E_HS (k = (0, 0, 0)/12 in 2pi/c): z = 17.2105, 1.1539 Ha, 31.40 eV
E1(Gamma) Ewald: z = 17.2105, 1.1539 Ha, 31.40 eV
E1(Gamma) plane waves: z = 17.2105, 1.1539 Ha, 31.40 eV
lowest level at N: z = 17.8310, 1.1955 Ha, 32.53 eV
interior level (pi/a)^2, no pole: z = 20.1420, 1.3504 Ha, 36.75 eV
smallest rise of E1 next to the minimum: dz = 0.0045
one sphere, s-channel standing-wave pole: z = 5.0355, 0.3376 Ha, 9.19 eV
index -1 Cauchy coefficient: S 2.4e-07, M 1.0e-01
c_m/c_m+1 Gamma ss, m=2,6,20: 17.7728 17.2184 17.2105 (z)
c_m/c_m+1 on-site s, m=2,6,20,30: 22.007 18.569 17.784 17.680 (z)
residue w1 = 71.8958 (z); R_12 at A: direct -30579.6, pole law -30579.5
A: z = -37.2882, -2.5000 Ha, -68.03 eV
B: z = 5.9661, 0.4000 Ha, 10.88 eV
W: z = 43.2543, 2.9000 Ha, 78.91 eV
d: z = 11.2444, 0.7539 Ha, 20.51 eV
lower limit of centre 0: z = -17.2105, -1.1539 Ha, -31.40 eV
midpoint: z = -15.6610, -1.0500 Ha, -28.57 eV
split: z = -7.5444, -0.5058 Ha, -13.76 eV
centre 1: z = -22.4163, -1.5029 Ha, -40.90 eV
centre 2: z = -0.7891, -0.0529 Ha, -1.44 eV
rho centre 0 at A = 2.1666; rho_1,2,3 = 0.6579 0.3753 0.2571
exact S at A (Gam ss, s, p, d): -4.8923 -5.2845 -5.4723 -5.8322
exact S at B (Gam ss, s, p, d): 2.6618 -1.0494 -1.5657 -2.4485
centre 0, N=6 max error (Gam ss, s, p, d): 2.96e+02 4.90e+01 3.47e+01 1.55e+01
centre 0: order for error < 1e-3: None
midpoint, N=6 max error (Gam ss, s, p, d): 3.42e-01 6.76e-02 4.99e-02 2.58e-02
midpoint: order for error < 1e-3: 20
two centres, N=6 max error (Gam ss, s, p, d): 6.71e-03 1.04e-03 7.27e-04 3.08e-04
two centres: order for error < 1e-3: 8
valence window +-0.4 Ha: rho = 0.3467
valence N=6 max error (Gam ss, s, p, d): 3.85e-03 5.88e-04 4.07e-04 1.68e-04
one semicircle: worst ratio, two centres 0.6935, midpoint 0.6579
ALL CHECKS PASSED
```
